Dear colleague,

The smallest model of triple-junction drag is one junction, two mirror-image boundaries and one unknown angle. Picture it in an aluminium line with columnar grains, so that the problem is two-dimensional. All boundaries have the same energy γ and mobility M_b, the junction has mobility M_tj, and boundary energy is the sole driving force.

THE MODEL

Far ahead (x → +∞), the middle grain fills the strip |y| < a/2. Its two boundaries meet at the junction, each at angle θ to the x axis, so the grain's corner angle is 2θ. The third boundary trails straight behind along y = 0. The whole pattern moves at speed v towards +x, and the middle grain retreats.

Let φ be the local angle of the upper boundary to the x axis. Its normal speed is v sin φ = −M_b γ dφ/ds. Since dy = sin φ ds, this gives v dy = −M_b γ dφ. Integrating from the junction (y = 0, φ = θ) to the far strip (y = a/2, φ = 0) gives

v = 2θ M_b γ/a.

With the junction at x = 0, the shape is

x = (a/2θ) ln{sin θ / sin[θ(1 − 2y/a)]}.

The junction feels a net force γ(2 cos θ − 1) per unit length, so v = M_tj γ(2 cos θ − 1). Equating the two speeds gives

Λ ≡ M_tj a/M_b = 2θ/(2 cos θ − 1).

The right side rises from 0 to ∞ on 0 < θ < π/3, so each Λ fixes one θ. As Λ → ∞, θ → π/3. As Λ → 0, θ → 0 and v → M_tj γ, independent of a.

NUMBERS

Take a = 1 µm and these assumed model parameters: γ = 0.3 J/m² at both temperatures; at T₂ = 800 K, M_b = 5 × 10⁻¹² m⁴/(J s) and M_tj = 2 × 10⁻⁴ m³/(J s). Both mobilities follow Arrhenius laws, with assumed activation energies 1.0 eV (boundary) and 1.7 eV (junction).

At 500 K: Λ = 0.0904, θ = 2.58°, v = 0.0225 nm/s, which is 0.998 of M_tj γ.

At 800 K: Λ = 40.0, θ = 58.3°, v = 3050 nm/s, which is 0.972 of the drag-free speed 2πM_b γ/(3a).

The cold model is thus junction-controlled and the hot one boundary-controlled.

THE GENERAL STATEMENT

For a closed grain with n corners of equal angle 2θ, the tangent turns by 2π in all, of which n(π − 2θ) occurs at the corners. The curved sides supply the rest, hence

dA/dt = −M_b γ[2π − n(π − 2θ)].

Our open half-loop turns by π and has one corner. The bracket becomes π − (π − 2θ) = 2θ, and dA/dt = −2θ M_b γ = −av, as the model requires.

At θ = π/3 the bracket is (π/3)(6 − n), so area changes linearly in time at fixed n. For other θ, use the closed grain's own angle: the relation θ(Λ) above belongs to the half-loop.

For junction control, let M_b → ∞ at fixed M_tj, which makes the sides straight. A regular n-sided grain of circumradius R, with outer boundaries running radially, then has θ = π/2 − π/n and

dR/dt = −M_tj γ[2 sin(π/n) − 1].

At fixed n, R is linear in time: the grain shrinks for n < 6, stands still at n = 6 and grows for n > 6.